\section*{Coincidence loss in a condensation particle counter: solution key}

\subsection*{Problem and premises}

A condensation particle counter samples the exhaust of a silane CVD tool. Each particle is grown to a droplet that crosses a light beam, and the counter converts the resulting pulses into an indicated number concentration $C_{\mathrm{ind}}$. The counter is a model with an assumed sample flow $Q=20\ \mathrm{cm^3/s}$ and an assumed sensing time $\tau=500\ \mathrm{ns}$; all numerical results belong to this model. The premises are the following.

\begin{enumerate}
\item The true concentration $C$ is constant, and particles reach the beam as a Poisson process of rate $n=CQ$. Concentrations and flow refer to the same gas temperature and pressure.
\item No particle is lost in the sampling line, and every particle yields a droplet that is sensed.
\item Each particle holds the signal high for a time $\tau$ from its own arrival, whether or not the signal is already high. A particle that arrives during a pulse therefore extends the pulse.
\item One count is registered at each transition of the signal from low to high. With $m$ the number of counts per unit clock time, the display shows $C_{\mathrm{ind}}=m/Q$ without correction. Readings are treated as long-time means.
\end{enumerate}

The display reads $C_{\mathrm{ind}}=30000\ \mathrm{cm^{-3}}$. When the same exhaust is diluted with particle-free gas by a factor $D=10$, at unchanged $Q$, it reads $C_{\mathrm{dil}}=4660\ \mathrm{cm^{-3}}$. Find the true concentration in the exhaust and the greatest count rate that the counter can indicate.

Throughout, the dimensionless true and indicated concentrations are
\begin{equation}
x=CQ\tau=n\tau,\qquad y=C_{\mathrm{ind}}Q\tau=m\tau .
\label{eq:xy}
\end{equation}
Thus $x$ is the mean number of arrivals, and $y$ the mean number of counts, in one sensing time. The undiluted reading corresponds to $y=0.300$.

\subsection*{A wrong attempt}

\textbf{The attempt in this section is wrong, and so is its answer.} It starts from the statement that a particle is counted when no other has arrived during the preceding time $\tau$, which has the Poisson probability $e^{-CQ\tau}$:
\begin{equation}
C_{\mathrm{ind}}=C\,e^{-CQ\tau}.
\tag{W1}\label{eq:w1}
\end{equation}
It moves the exponential to the other side,
\begin{equation}
C=C_{\mathrm{ind}}\,e^{CQ\tau},
\tag{W2}\label{eq:w2}
\end{equation}
and, finding the unknown in the exponent, puts the displayed value there. Calling the result $C_1$, it writes
\begin{equation}
C\overset{\text{wrong}}{=}C_1=C_{\mathrm{ind}}\,e^{C_{\mathrm{ind}}Q\tau}.
\tag{W3}\label{eq:w3}
\end{equation}
The correction factor is then $e^{y}=1.350$, and the wrong answer is
\begin{equation}
C_1=4.05 \times 10^{4}\ \mathrm{cm^{-3}}.
\tag{W4}\label{eq:w4}
\end{equation}
The attempt concludes that $25.9\,\%$ of the particles go uncounted. It takes the concentration to be fixed by this one reading and leaves the diluted reading unused.

\subsection*{The symptom}

A solution of \eqref{eq:w1} must reproduce the reading when it is put back into that equation. The value \eqref{eq:w4} gives instead
\begin{equation}
C_1e^{-C_1Q\tau}=2.70 \times 10^{4}\ \mathrm{cm^{-3}},
\label{eq:back}
\end{equation}
which is $9.96\,\%$ below the displayed $30000\ \mathrm{cm^{-3}}$. The attempt contradicts its own first line. The mismatch has the same sign for every positive reading: with $x_1=C_1Q\tau=ye^{y}$, which exceeds $y$,
\begin{equation}
x_1e^{-x_1}=y\,e^{-(x_1-y)}<y .
\label{eq:sign}
\end{equation}

The diluted reading exposes the fault as well. Both readings come from the same exhaust, so a valid correction must lead from either to the same concentration. Treating the diluted reading by the rule \eqref{eq:w3} and multiplying by $D$ gives
\begin{equation}
D\,C_{\mathrm{dil}}\,e^{C_{\mathrm{dil}}Q\tau}=4.88 \times 10^{4}\ \mathrm{cm^{-3}},
\label{eq:dilwrong}
\end{equation}
which is $20.6\,\%$ above $C_1$. By this rule the concentration in the exhaust would depend on the setting of a diluter placed downstream of the sampling point.

\subsection*{The faulty line}

Lines \eqref{eq:w1} and \eqref{eq:w2} are correct. The faulty line is \eqref{eq:w3}, where $C$ in the exponent is replaced by $C_{\mathrm{ind}}$ and the result is accepted without iteration.

The exponent is the mean number of particles that arrive in a time $\tau$. By premise 3, an uncounted particle holds the signal high just as long as a counted one, so all arrivals belong in it. The exponent must be $n\tau$, and the attempt uses $m\tau$. Dividing \eqref{eq:w3} by \eqref{eq:w2} shows what has been dropped:
\begin{equation}
\frac{C_1}{C}=e^{-(x-y)}=e^{-(n-m)\tau}.
\label{eq:ratio}
\end{equation}
Here $(n-m)\tau$ is the mean number of uncounted particles per sensing time. It is positive, so the attempt underestimates the concentration.

\subsection*{The mended derivation}

\paragraph{Step 1: the loss law.}
Let $P_0(t)$ be the probability that an interval of length $t$ contains no arrival. For a Poisson process the probability of an arrival in a further time $dt$ is $n\,dt$, independently of the past. Hence $dP_0/dt=-nP_0$ with $P_0(0)=1$, and $P_0(t)=e^{-nt}$. The gap between successive arrivals has the probability density $-dP_0/dt=ne^{-nt}$.

By premises 3 and 4, a particle is counted if the gap before it exceeds $\tau$, and is lost otherwise. The count rate is the arrival rate times the probability of such a gap:
\begin{equation}
m=n\int_\tau^\infty ne^{-nt}\,dt=ne^{-n\tau}.
\label{eq:rate}
\end{equation}
Division by $Q$, or multiplication by $\tau$, gives
\begin{equation}
C_{\mathrm{ind}}=C\,e^{-CQ\tau},\qquad\text{that is,}\qquad y=xe^{-x}.
\label{eq:law}
\end{equation}
The fraction of particles lost is $1-y/x=1-e^{-x}$. No expansion in $x$ has been made, so these results hold at any concentration for which premises 1 to 4 hold.

\paragraph{Step 2: a check from the pulse length.}
Let $B$ be the mean duration of a pulse. With probability $e^{-n\tau}$ no particle follows the first within $\tau$, and the pulse lasts $\tau$. Otherwise the next particle arrives at a time $t<\tau$, and the remainder of the pulse again has the mean $B$, because the arrivals have no memory. Therefore
\begin{equation}
B=\tau e^{-n\tau}+\int_0^\tau (t+B)\,ne^{-nt}\,dt
=\left(\frac1n+B\right)\left(1-e^{-n\tau}\right),
\label{eq:busyeq}
\end{equation}
with the solution
\begin{equation}
B=\frac{e^{n\tau}-1}{n}.
\label{eq:busy}
\end{equation}
After a pulse ends, the mean wait for the next arrival is $1/n$. A cycle of one pulse and one wait has the mean length $B+1/n=e^{n\tau}/n$ and yields one count. Successive cycles are independent and identically distributed, so by the renewal theorem the count rate is the reciprocal of this length, in agreement with \eqref{eq:rate}.

\paragraph{Step 3: the greatest indicated rate.}
Differentiating \eqref{eq:law} gives
\begin{equation}
\frac{dy}{dx}=(1-x)\,e^{-x}.
\label{eq:slope}
\end{equation}
The reading rises from zero for $0<x<1$, reaches its maximum $y=1/e$ at $x=1$, and falls towards zero as $x\to\infty$. The maximum lies at the true concentration $C_*=1/(Q\tau)=1.00 \times 10^{5}\ \mathrm{cm^{-3}}$, where
\begin{equation}
m_{\max}=\frac{1}{e\tau}=7.36 \times 10^{5}\ \mathrm{s^{-1}},
\label{eq:mmax}
\end{equation}
\begin{equation}
C_{\mathrm{ind,max}}=\frac{1}{eQ\tau}=3.68 \times 10^{4}\ \mathrm{cm^{-3}}.
\label{eq:cmax}
\end{equation}
Since $y$ is continuous and strictly monotonic on each side of the peak, every reading with $0<y<1/e$ has two possible true values, $x_-<1<x_+$. They merge at $y=1/e$, and a mean reading above the peak has no solution. The rule \eqref{eq:w3} misses both facts, since $ye^{y}$ returns a single value for any $y$, even for one above the peak.

\paragraph{Step 4: inversion.}
Write \eqref{eq:law} as $(-x)e^{-x}=-y$. The Lambert function $W$ is defined by $We^{W}=z$; for $-1/e<z<0$ it has two real branches, $W_0>-1$ and $W_{-1}<-1$. Hence
\begin{equation}
C_-=-\frac{W_0(-y)}{Q\tau},\qquad C_+=-\frac{W_{-1}(-y)}{Q\tau}.
\label{eq:roots}
\end{equation}
The lower root can be computed by repeating the step that the attempt took once:
\begin{equation}
x_{k+1}=ye^{x_k},\qquad x_0=y .
\label{eq:iter}
\end{equation}
The start satisfies $x_0=x_-e^{-x_-}<x_-$. If $0<x_k<x_-$, then $x_ke^{-x_k}<y$, so that $x_{k+1}>x_k$; also $x_{k+1}<ye^{x_-}=x_-$. The sequence increases and is bounded by $x_-$. Its limit solves \eqref{eq:law} and is therefore $x_-$. With $C_k=x_k/(Q\tau)$ the iterates are as follows.

\begin{center}
\begin{tabular}{cccc}
\hline
$k$ & $x_k$ & $C_k$ in $\mathrm{cm^{-3}}$ & $1-C_k/C_-$ in \% \\
\hline
0 (display) & $0.3000$ & $30000$ & $38.7$ \\
1 (attempt) & $0.4050$ & $4.05 \times 10^{4}$ & $17.3$ \\
2 & $0.4498$ & $4.50 \times 10^{4}$ & $8.1$ \\
3 & $0.4704$ & $4.70 \times 10^{4}$ & $3.9$ \\
4 & $0.4802$ & $4.80 \times 10^{4}$ & $1.9$ \\
5 & $0.4849$ & $4.85 \times 10^{4}$ & $0.9$ \\
$\infty$ & $0.4894$ & $4.89 \times 10^{4}$ & 0 \\
\hline
\end{tabular}
\end{center}

The wrong answer is the first iterate, and five steps are needed to come within $1\,\%$ of the root. Near a root, each step multiplies a small deviation by the slope $ye^{x_\pm}=x_\pm$. The iteration thus contracts towards $x_-$ and moves away from $x_+$. For the upper root, use the inverse map $x\mapsto\ln(x/y)$. It is increasing and exceeds $x$ between the two roots, so from the start $x=1$ its iterates rise to $x_+=1.781$. The two candidates are
\begin{equation}
C_-=4.89 \times 10^{4}\ \mathrm{cm^{-3}},\qquad C_+=1.78 \times 10^{5}\ \mathrm{cm^{-3}}.
\label{eq:candidates}
\end{equation}
By \eqref{eq:busy}, the first has pulses of mean length $645\ \mathrm{ns}$ separated by mean waits of $1022\ \mathrm{ns}$. The second has pulses of $1386\ \mathrm{ns}$ and waits of $281\ \mathrm{ns}$. The mean cycle length is the same, and so is the count rate.

\paragraph{Step 5: choice of the root.}
Dilution replaces $C$ by $C/D$ in \eqref{eq:law}:
\begin{equation}
C_{\mathrm{dil}}=\frac{C}{D}\,e^{-x/D}.
\label{eq:dil}
\end{equation}
The lower candidate predicts a diluted reading of $4660\ \mathrm{cm^{-3}}$ and the upper one $1.49 \times 10^{4}\ \mathrm{cm^{-3}}$. The given reading, $4660\ \mathrm{cm^{-3}}$, selects the lower root.

The two readings also give $C$ without iteration. Dividing \eqref{eq:dil} by \eqref{eq:law} yields $DC_{\mathrm{dil}}/C_{\mathrm{ind}}=e^{x(1-1/D)}$, which for $D>1$ has the single solution
\begin{equation}
C=\frac{1}{Q\tau}\,\frac{D}{D-1}\,\ln\frac{DC_{\mathrm{dil}}}{C_{\mathrm{ind}}}
=4.89 \times 10^{4}\ \mathrm{cm^{-3}}.
\label{eq:two}
\end{equation}
This agrees with $C_-$. One concentration now reproduces both readings, and both symptoms are gone.

\subsection*{Size of the error}

Define the relative shortfall of the attempt as $\varepsilon=1-C_1/C$. Inserting $y=xe^{-x}$ in \eqref{eq:ratio} gives, on either side of the peak,
\begin{equation}
\varepsilon=1-\exp\!\left[-x\left(1-e^{-x}\right)\right].
\label{eq:eps}
\end{equation}
Both $x$ and $1-e^{-x}$ are positive and increasing, so $\varepsilon$ grows with the true concentration. For small $x$ the expansion $x(1-e^{-x})=x^2-x^3/2+O(x^4)$ leads to
\begin{equation}
\varepsilon=x^2-\tfrac12x^3+O(x^4).
\label{eq:series}
\end{equation}
The uncorrected display falls short by $1-e^{-x}=x+O(x^2)$. The single substitution thus removes the first-order error and leaves one of second order. Solving \eqref{eq:eps} for $\varepsilon=1\,\%$ gives $x=0.103$. On the lower branch of this counter, the shortfall stays below that tolerance for readings under $9280\ \mathrm{cm^{-3}}$. The table follows the lower branch up to the peak, where $\varepsilon=1-e^{1/e-1}$.

\begin{center}
\begin{tabular}{cccc}
\hline
$C_{\mathrm{ind}}$ in $\mathrm{cm^{-3}}$ & $C_1$ in $\mathrm{cm^{-3}}$ & $C_-$ in $\mathrm{cm^{-3}}$ & $\varepsilon$ in \% \\
\hline
$10000$ & $1.11 \times 10^{4}$ & $1.12 \times 10^{4}$ & $1.18$ \\
$20000$ & $2.44 \times 10^{4}$ & $2.59 \times 10^{4}$ & $5.75$ \\
$30000$ & $4.05 \times 10^{4}$ & $4.89 \times 10^{4}$ & $17.3$ \\
$3.68 \times 10^{4}$ & $5.31 \times 10^{4}$ & $1.00 \times 10^{5}$ & $46.9$ \\
\hline
\end{tabular}
\end{center}

For the silane exhaust of the problem, the attempt is too low by $8440\ \mathrm{cm^{-3}}$, or $17.3\,\%$. It supplies $55.4\,\%$ of the required correction $C-C_{\mathrm{ind}}$. The error exceeds the $9.96\,\%$ mismatch found in \eqref{eq:back}, because by \eqref{eq:slope} the logarithmic slope $d\ln y/d\ln x=1-x$ lies between 0 and 1 on the lower branch: a relative change in concentration produces a smaller relative change in the reading. Had the diluted reading selected the upper root, the same attempt would have been too low by $77.3\,\%$.

\paragraph{Answer.}
Under premises 1 to 4 the exhaust holds $C=4.89 \times 10^{4}\ \mathrm{cm^{-3}}$, and the undiluted measurement loses $38.7\,\%$ of the particles to coincidence. The greatest count rate that the model counter can indicate is $1/(e\tau)=7.36 \times 10^{5}\ \mathrm{s^{-1}}$, which corresponds to a display of $3.68 \times 10^{4}\ \mathrm{cm^{-3}}$.